# Optical phonon modes of a quantum well and their sum rule

## One material

Take first a homogeneous polar crystal. Hartree atomic units are used until the numerical example. Let $\mathbf w$ be the relative displacement of the two sublattices, scaled so that its kinetic energy is $\frac12\int\dot{\mathbf w}^2d^3r$. With $\mathbf E=-\nabla\phi$ (no retardation), the dielectric continuum model is

$$\ddot{\mathbf w}=-\omega_T^2\mathbf w+\gamma\mathbf E,\qquad \mathbf D=\varepsilon_\infty\mathbf E+4\pi\gamma\mathbf w .\tag{1}$$

The same $\gamma$ appears twice because both terms follow from one interaction energy, $-\gamma\mathbf w\cdot\mathbf E$ per volume. For motion at frequency $\omega$, $\mathbf w=\gamma\mathbf E/(\omega_T^2-\omega^2)$, so

$$\varepsilon(\omega)=\varepsilon_\infty+\frac{4\pi\gamma^2}{\omega_T^2-\omega^2},\qquad 4\pi\gamma^2=(\varepsilon_0-\varepsilon_\infty)\omega_T^2 ,\tag{2}$$

where $\varepsilon_0=\varepsilon(0)$ is the static constant. A longitudinal wave has $\mathbf D=0$, hence $\mathbf E=-4\pi\gamma\mathbf w/\varepsilon_\infty$. Equation (1) then gives $\omega_L^2=\omega_T^2+4\pi\gamma^2/\varepsilon_\infty$, that is,

$$\omega_L^2/\omega_T^2=\varepsilon_0/\varepsilon_\infty .\tag{3}$$

Normalise the wave by $\int|\mathbf w|^2d^3r=1$ in a volume $V$. Its potential has $|\phi|=4\pi\gamma/(\varepsilon_\infty q\sqrt V)$, and with (2) and (3)

$$\frac{|\phi|^2}{\omega_L^2}=\frac{4\pi(\varepsilon_0-\varepsilon_\infty)\omega_T^2}{\varepsilon_\infty^2q^2V\omega_L^2}=\frac{4\pi}{q^2V}\,\kappa,\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.\tag{4}$$

This is the Coulomb interaction screened by electrons alone, minus that screened by electrons and ions. The frequencies have dropped out. The same statement holds for a layered crystal, where one wave is replaced by several kinds of mode.

## The sum rule for any layering

Let $\varepsilon_\infty,\gamma,\omega_T$ depend on position. Define

$$A=-\nabla\cdot\varepsilon_\infty\nabla,\qquad B\mathbf w=\nabla\cdot(\gamma\mathbf w),\qquad B^\dagger f=-\gamma\nabla f .\tag{5}$$

The last expression follows by partial integration, with fields vanishing on a distant boundary. The condition $\nabla\cdot\mathbf D=0$ reads $A\phi=-4\pi B\mathbf w$. Inserting $\phi$ into (1) gives

$$\ddot{\mathbf w}=-D\mathbf w,\quad D=\omega_T^2+4\pi B^\dagger A^{-1}B,\quad \phi=-4\pi A^{-1}B\mathbf w .\tag{6}$$

$D$ is symmetric and positive, so its eigenvectors $\mathbf w_m$, with eigenvalues $\omega_m^2$, form a complete orthonormal set. Each mode is an oscillator with coordinate amplitude $1/\sqrt{2\omega_m}$; its coupling to an electron therefore satisfies $|g_m|^2=|\phi_m|^2/(2\omega_m)$. Completeness means $\sum_m\mathbf w_m\mathbf w_m^\dagger/\omega_m^2=D^{-1}$, so that

$$\sum_m\frac{\phi_m(\mathbf r)\phi_m^*(\mathbf r')}{\omega_m^2}=(4\pi)^2\left[A^{-1}BD^{-1}B^\dagger A^{-1}\right](\mathbf r,\mathbf r').\tag{7}$$

Now let $X=A+4\pi B\omega_T^{-2}B^\dagger$. By (5) and (2), $X=-\nabla\cdot(\varepsilon_\infty+4\pi\gamma^2/\omega_T^2)\nabla=-\nabla\cdot\varepsilon_0\nabla$. Its inverse is

$$X^{-1}=A^{-1}-4\pi A^{-1}BD^{-1}B^\dagger A^{-1}.\tag{8}$$

To verify this, multiply the right side by $X$:

$$1+4\pi B\omega_T^{-2}B^\dagger A^{-1}-4\pi B\left[1+4\pi\omega_T^{-2}B^\dagger A^{-1}B\right]D^{-1}B^\dagger A^{-1}.$$

The bracket equals $\omega_T^{-2}D$, so the last two terms cancel. The Green functions defined by $-\nabla\cdot\varepsilon\nabla G=4\pi\delta$ are $G_\infty=4\pi A^{-1}$ and $G_0=4\pi X^{-1}$. Equations (7) and (8) give the Mori–Ando sum rule in its static form:

$$\sum_m\frac{\phi_m(\mathbf r)\phi_m^*(\mathbf r')}{\omega_m^2}=G_\infty(\mathbf r,\mathbf r')-G_0(\mathbf r,\mathbf r').\tag{9}$$

At equal positions the left side is $\sum_m2|g_m|^2/\omega_m$. Summed over all wavevectors this diverges in the continuum, as $\kappa/|\mathbf r-\mathbf r'|$ does; below it is taken at a fixed in-plane wavevector and averaged over the electron density, where it is finite. This weighted sum is what "total coupling" means below. It measures lattice relaxation around a static charge; the unweighted sum of $|g_m|^2$ does not obey (9).

## The modes of a well

Material 1 fills $|z|<d/2$ and material 2 fills the rest. Write $\phi=\phi(z)e^{i\mathbf q\cdot\boldsymbol\rho}/\sqrt{\mathcal A}$, with $\mathcal A$ the area, and put $a=qd/2$, $t=\tanh a$. In each layer

$$\varepsilon(\omega)(\phi''-q^2\phi)=0,\tag{10}$$

and $\phi$ and $\varepsilon\phi'$ are continuous. From (2), $d\varepsilon/d\omega=8\pi\gamma^2\omega/(\omega_T^2-\omega^2)^2$. Hence $|\mathbf w|^2=\varepsilon'(\omega)|\mathbf E|^2/(8\pi\omega)$, and the normalisation is

$$\frac1{8\pi\omega}\int\varepsilon'(\omega)\left(|\phi'|^2+q^2|\phi|^2\right)dz=1.\tag{11}$$

Transverse modes with $\nabla\cdot(\gamma\mathbf w)=0$ stay at $\omega_T$, have no potential and do not couple.

**Confined modes.** If $\varepsilon_1=0$, equation (10) leaves $\phi$ free in the well. Continuity of $\varepsilon\phi'$ makes the slope vanish just outside; the decaying barrier solution is then zero, and $\phi=0$ at the interfaces. So $\phi_n=C_n\sin[k_n(z+d/2)]$, $k_n=n\pi/d$, all at $\omega_{L1}$. There

$$\frac{\varepsilon_1'}{2\omega}=\frac{\varepsilon_{\infty1}}{\omega_{L1}^2-\omega_{T1}^2}=\frac1{\kappa_1\omega_{L1}^2},$$

because (3) gives $\omega_L^2-\omega_T^2=\omega_L^2\varepsilon_\infty\kappa$. The integral in (11) is $C_n^2(d/2)(k_n^2+q^2)$, so

$$\frac{C_n^2}{\omega_{L1}^2}=\frac{8\pi\kappa_1}{d(k_n^2+q^2)}.\tag{12}$$

The sum over $n$ is $4\pi\kappa_1g_D(z,z')$, where $(-\partial_z^2+q^2)g_D=\delta(z-z')$ and $g_D=0$ at the interfaces:

$$g_D=\frac1{2q}\left[e^{-q|z-z'|}-e^{-a}\left(\frac{\cosh qz\cosh qz'}{\cosh a}+\frac{\sinh qz\sinh qz'}{\sinh a}\right)\right].\tag{13}$$

At $z=d/2$ the subtracted term is $e^{-a}e^{qz'}$, which cancels the first; $z=-d/2$ works likewise.

**Half-space modes.** If $\varepsilon_2=0$, the same argument gives sine waves in each barrier, at $\omega_{L2}$, that vanish in the well. They sum to $4\pi\kappa_2$ times the half-space Green function with zero boundary value.

**Interface modes.** If neither $\varepsilon$ vanishes, $\phi$ is a combination of $e^{\pm qz}$ in each layer. The even solution is $Cf_e$, with $f_e=\cosh qz/\cosh a$ inside and $e^{-q(|z|-d/2)}$ outside. The odd solution $Cf_o$ has $\sinh qz/\sinh a$ inside and the same decay, with opposite signs on the two sides. Continuity of $\varepsilon\phi'$ requires

$$H_e\equiv\varepsilon_1t+\varepsilon_2=0,\qquad H_o\equiv\varepsilon_1/t+\varepsilon_2=0.\tag{14}$$

For $\omega_{T1}\ne\omega_{T2}$ each condition has two roots. As a function of $\omega^2$, $H$ is positive at zero and at infinity and rises between its two poles. It therefore has one zero between the poles and one above them.

For the even modes, $(ff')'=f'^2+q^2f^2$ turns the integrals in (11) into boundary terms: $2qt$ inside and $2q$ outside. Thus

$$\frac{C_j^2}{\omega_j^2}=\frac{4\pi}{q\,\omega_jH_e'(\omega_j)} .\tag{15}$$

To add the two branches, let $x=\omega^2$ and expand $1/H_e$ in partial fractions:

$$\frac1{H_e(x)}=\frac1{H_e(\infty)}+\sum_j\frac1{(dH_e/dx)_j\,(x-x_j)} .$$

Set $x=0$ and use $dH_e/dx=H_e'(\omega)/(2\omega)$:

$$\sum_j\frac{C_j^2}{\omega_j^2}=\frac{2\pi}q\left[\frac1{\varepsilon_{\infty1}t+\varepsilon_{\infty2}}-\frac1{\varepsilon_{01}t+\varepsilon_{02}}\right].\tag{16}$$

Odd modes follow by $t\to1/t$.

These sums reproduce (9). For both points in the well, the Green function with constants $\varepsilon_1,\varepsilon_2$ is

$$G=\frac{4\pi}{\varepsilon_1}g_D+\frac{2\pi}q\left[\frac{f_e(z)f_e(z')}{H_e}+\frac{f_o(z)f_o(z')}{H_o}\right].\tag{17}$$

The first term supplies the source and the others are source-free, so the flux $\varepsilon G'$ remains to be matched. At $z=d/2$, $g_D'=-[f_e(z')+f_o(z')]/2$. The flux inside minus that outside is

$$-2\pi(f_e+f_o)+2\pi\left[f_e\frac{\varepsilon_1t+\varepsilon_2}{H_e}+f_o\frac{\varepsilon_1/t+\varepsilon_2}{H_o}\right]=0 .$$

The difference of (17) between high-frequency and static constants is the sum of the confined and interface modes.

## Interpolation between bulk values

Consider an electron in the ground subband of infinitely high walls, with density $\rho=(2/d)\cos^2(\pi z/d)$. Half-space modes vanish where it is, and odd interface modes average to zero. Define

$$F=\iint\rho(z)\rho(z')e^{-q|z-z'|}dz\,dz',\qquad J=\int\rho\,\frac{\cosh qz}{\cosh a}\,dz .$$

For a bulk crystal the averaged sum would be $2\pi\kappa F/q$; we therefore write the total in the well as $2\pi KF/q$. Since $e^{-a}\cosh a=1/(1+t)$, equations (13) and (16) give

$$K=(1-Y)\kappa_1+Y\kappa_I,\qquad Y=\frac{J^2}{(1+t)F},\tag{18}$$

$$\kappa_I=\frac1{\langle\varepsilon_\infty\rangle}-\frac1{\langle\varepsilon_0\rangle},\qquad \langle\varepsilon\rangle=\frac{t\varepsilon_1+\varepsilon_2}{1+t}.\tag{19}$$

The confined part is a sum of squares, so $0\le Y\le1$.

For the integrals, put $Q=qd$, $b=2\pi/d$ and $\rho=(1+\cos bz)/d$. Two partial integrations give $\int\cos bz\cosh qz\,dz=-2q\sinh a/(q^2+b^2)$ over the well, so

$$J=Pt,\qquad P=\frac{8\pi^2}{Q(Q^2+4\pi^2)}.\tag{20}$$

The function $u(z)=\int\rho(z')e^{-q|z-z'|}dz'$ obeys $-u''+q^2u=2q\rho$ and $u'=-qu$ at $d/2$. Hence

$$u=\frac2{qd}+\frac{2q\cos bz}{d(q^2+b^2)}-Pe^{-a}\cosh qz .$$

At the edge the first two terms have value $P$ and zero slope, which fixes the last coefficient. Integrating with $\rho$, and using $\int\rho\cos bz\,dz=\frac12$,

$$F=\frac2Q+\frac Q{Q^2+4\pi^2}-\frac{P^2t}{1+t}.\tag{21}$$

For $Q\to0$, $F$ and $J$ tend to 1 and $t$ to 0. Then $Y\to1$ and $K\to\kappa_2$: the field extends far beyond the thin well. For $Q\to\infty$, $P\simeq8\pi^2/Q^3$ and $F\simeq3/Q$, so $Y\simeq32\pi^4/(3Q^5)$ and $K\to\kappa_1$.

These limits do not force $K$ to lie between the bulk values at intermediate $Q$. It does so if $\varepsilon_0/\varepsilon_\infty=r$ is the same in both materials: then $\kappa_I=(1-1/r)/\langle\varepsilon_\infty\rangle$ lies between $\kappa_1$ and $\kappa_2$, and (18) is a weighted mean. Without that condition it can fail. Take a well with $\varepsilon_\infty=10$, $\varepsilon_0=12.5$ and a barrier with $\varepsilon_\infty=4$, $\varepsilon_0=4.348$. Both have $\kappa=0.0200$. Solving Poisson's equation on a grid for $G_\infty$ and $G_0$ gives $K=0.0226$ at $Q=1.5$, about 13 % above either bulk value.

## A 6 nm GaAs well in AlAs

Rough typical parameters are $\varepsilon_\infty=10.9$, $\varepsilon_0=12.9$, $\hbar\omega_L=36.2$ meV for GaAs and 8.2, 10.1, 50.0 meV for AlAs. Equation (3) gives $\hbar\omega_T=33.3$ and 45.1 meV; the bulk couplings are $\kappa_1=0.01422$ and $\kappa_2=0.02294$. The electron mass is $0.067\,m_e$.

An electron at the subband bottom that absorbs a confined phonon acquires $q=\sqrt{2m\omega_{L1}/\hbar}=0.2523$ nm$^{-1}$, so $Q=1.514$ and $t=0.6393$. At this $q$ the roots of (14) are 34.3 and 48.0 meV (even), 35.0 and 47.0 meV (odd). Equations (18)–(21) give $F=0.7494$, $J=0.7982$, $Y=0.5187$, $\kappa_I=0.01872$, and

$$K=0.4813\times0.01422+0.5187\times0.01872=0.0166 .$$

Confined modes supply 41 % of this total, the lower even interface branch 16 % and the upper one 43 %. For the same materials at other $Q$:

| $Q$ | $Y$ | $K$ |
|---:|---:|---:|
| 0.1 | 0.970 | 0.0221 |
| 1 | 0.676 | 0.0177 |
| 2 | 0.394 | 0.0158 |
| 5 | 0.066 | 0.0145 |
| 10 | 0.006 | 0.0142 |

**Scattering rate.** Let $S_m$ be a mode's contribution to $2\pi KF/q$. Then $|g_m|^2=\omega_mS_m/(2\mathcal A)$. With $N$ the Bose occupation, the golden rule for absorption from rest is

$$\Gamma_m=2\pi\,\mathcal A\int\frac{q\,dq}{2\pi}N|g_m|^2\,\delta\!\left(\frac{q^2}{2m}-\omega_m\right)=\frac{N\omega_mS_m}2\,\frac q{|q/m-d\omega_m/dq|},\tag{22}$$

evaluated where energy is conserved. In laboratory units $|g_m|^2$ acquires the factor $e^2/(4\pi\epsilon_{\rm vac})=1.440$ eV nm.

At 150 K, $N=0.0647$ for the confined modes. Their strength is $S=2\pi\kappa_1F(1-Y)/q=0.1278$ nm, so $\mathcal A|g|^2=1.440\times0.0181\times0.1278=3.33\times10^{-3}$ eV² nm². The flat branch has $m/\hbar^2=q^2/(2\hbar\omega_{L1})=0.879$ eV$^{-1}$ nm$^{-2}$. The product $0.0647\times3.33\times10^{-3}\times0.879=1.89\times10^{-4}$ eV, divided by $\hbar$, is $2.9\times10^{11}$ s$^{-1}$. Solving energy conservation for each even interface branch gives $1.3\times10^{11}$ (lower) and $1.1\times10^{11}$ s$^{-1}$ (upper). The total is $5.2\times10^{11}$ s$^{-1}$.

Bulk GaAs phonons with the same electron density profile would give $6.0\times10^{11}$ s$^{-1}$. The well thus has a larger total coupling than bulk GaAs, yet a smaller absorption rate. The upper interface branch holds 43 % of the coupling, but at 48 meV its occupation is only 0.025, and it provides 21 % of the rate. The sum rule does not fix a thermal rate.

**Mobility.** An electron lifted by absorption soon emits a phonon, since emission is favoured by $(N+1)/N=e^{\hbar\omega/k_BT}$. For an electron that starts near the subband bottom, all directions of the absorbed phonon's momentum are almost equally likely. The pair of events therefore erases its small initial momentum, and the mobility is estimated as

$$\mu\approx\frac e{m\Gamma}=5.0\times10^4\ \text{cm}^2/\text{Vs}.$$

This is not a solution of the Boltzmann equation, and two neglected effects work against each other. An electron spends a fraction of about $N/(N+1)=e^{-x}=6\,\%$ of its time lifted, with $x=\hbar\omega_{L1}/k_BT=2.80$. The mobility, however, averages the relaxation time with weight $Ee^{-E/k_BT}$, and energies above $\hbar\omega_{L1}$, where emission makes that time short, hold $(1+x)e^{-x}=23\,\%$ of this weight; this lowers $\mu$. On the other side, at energy $k_BT$ the initial wavevector is $q/\sqrt x=0.6\,q$, so part of the momentum survives, and the out-scattering rate is 9 % below that at the bottom; this raises $\mu$. Here the two nearly cancel: the linearised Boltzmann equation, solved numerically with the three branches at fixed frequencies, gives $5.1\times10^4$ cm²/Vs.

**The real well.** Real barriers are finite. With a 1.0 eV step and barrier mass $0.15\,m_e$ (rough values), matching $\chi$ and $\chi'/m$ gives a subband energy of 83 meV and 2.2 % probability in the barriers. At the same $q$ the total coupling falls by 6.5 %; half-space modes contribute about 0.003 % of it. Nonparabolicity of 0.6 eV$^{-1}$ raises the mass by about 10 %. For a low sheet density of $3\times10^{10}$ cm$^{-2}$, the electrons fill 8 % of the thermal number of states, and the Debye screening wavevector is 6.5 % of $q$. If the barriers have a finite thickness $w=10$ nm with GaAs beyond them, the total coupling at this $q$ changes by no more than order $e^{-2qw}=0.6\,\%$. The individual interface modes change more: the outer interfaces have modes at nearby frequencies, which mix with those of the well and take over roughly 16 % of the strength of the lower even branch and 10 % of that of the upper one.

The largest correction sized here is acoustic scattering through the deformation potential. Equipartition gives a squared matrix element $D_a^2k_BT/(2\varrho v^2)$ per volume for absorption and again for emission. With $\int\chi^4dz=3/(2d)$ the rate is $3mD_a^2k_BT/(2d\hbar^3\varrho v^2)$. A deformation potential $D_a=7$ eV, density $\varrho=5300$ kg/m³ and sound speed $v=5200$ m/s give $2.4\times10^{11}$ s$^{-1}$ and lower the mobility estimate to $3.5\times10^4$ cm²/Vs. Piezoelectric coupling to acoustic phonons, present in GaAs and left out of this number, lowers it by roughly a further 10 % (for $e_{14}\approx0.16$ C/m²). Interface roughness and charged impurities, absent from the model, lower it further by an amount that depends on the sample. The result is therefore a rough estimate of the phonon limit, not a forecast for a device.

Numbers in the example were calculated in double precision.
